\section*{Pseudo-Hydrogen Charges for GaAs Slabs from Electron Counting}

\section*{Setting}

A surface calculation often uses a slab: a crystal film, periodic in its plane and finite along its normal. Cutting the crystal leaves dangling bonds, which can be closed by passivating atoms. In a calculation these may be pseudo-hydrogens, each with a core of charge $Ze$ and $Z$ electrons, where $e>0$ is the elementary charge and $Z$ need not be an integer. Each pseudo-hydrogen is therefore neutral before it bonds.

Consider GaAs in the zinc-blende structure. Every atom has four tetrahedral bonds, each to an atom of the other species. Ga has 3 valence electrons and As has 5; inner electrons are counted with the cores, which then have charges $+3e$ and $+5e$. The surfaces are ideal cuts without reconstruction, and each dangling bond receives one passivant. Write $Z_{\rm Ga}$ and $Z_{\rm As}$ for the passivants bonded to Ga and to As.

\section*{Part (a): one bond at a time}

\textbf{Question.} Explain why a filled bond holds two electrons. Find how many electrons each atom supplies per bond, and deduce the passivant charges that balance each surface bond separately. Check the rule on silicon.

\textbf{Answer.} Let two hybrid orbitals, of energies $\varepsilon_1$ and $\varepsilon_2$, point at each other with coupling $-V$, where $V>0$. Neglecting their overlap and their coupling to other orbitals, the bond energies $E$ satisfy
\begin{equation}
(\varepsilon_1-E)(\varepsilon_2-E)-V^2=0 ,
\end{equation}
and the quadratic formula gives
\begin{equation}
E_\pm=\frac{\varepsilon_1+\varepsilon_2}{2}\pm
\sqrt{\left(\frac{\varepsilon_1-\varepsilon_2}{2}\right)^2+V^2}.
\end{equation}
The square root exceeds $|\varepsilon_1-\varepsilon_2|/2$, so $E_-$ lies below both hybrid energies and $E_+$ above both. The bonding level $E_-$ holds two electrons, one of each spin. Couplings between bonds broaden these levels into bands. As long as they do not close the gap, there is still one filled level per bond.

The four bonds of a bulk atom are equivalent, so its valence electrons are shared equally among them:
\begin{equation}
\text{Ga: } \frac34 \text{ per bond},\qquad
\text{As: } \frac54 \text{ per bond},\qquad
\frac34+\frac54=2 .
\end{equation}
A bulk bond is thus filled without surplus. At the surface the passivant must supply what the missing neighbour would have supplied:
\begin{align}
\frac34+Z_{\rm Ga}&=2 &&\Longrightarrow& Z_{\rm Ga}&=\frac54=1.25,\\
\frac54+Z_{\rm As}&=2 &&\Longrightarrow& Z_{\rm As}&=\frac34=0.75 .
\end{align}
The larger charge belongs on Ga because Ga brings fewer electrons.

For a tetrahedral atom with $N$ valence electrons the same balance reads $N/4+Z=2$, so $Z=(8-N)/4$. Silicon has $N=4$, hence $Z=1$: ordinary hydrogen is the balanced passivant there.

\section*{Part (b): the whole slab}

\textbf{Question.} A surface cell of a slab contains $n_{\rm Ga}$ Ga atoms, $n_{\rm As}$ As atoms and $b$ Ga--As bonds, with $d_{\rm Ga}$ and $d_{\rm As}$ passivated dangling bonds. Find the surplus $S$ of electrons over those needed to fill all bonds. Does $S=0$ determine both passivant charges?

\textbf{Answer.} Each Ga--As bond uses one bond direction of a Ga atom and one of an As atom. Counting the four directions of every atom gives
\begin{equation}
4n_{\rm Ga}=b+d_{\rm Ga},\qquad 4n_{\rm As}=b+d_{\rm As}.
\label{eq:directions}
\end{equation}
The neutral slab contains
\begin{equation}
N_e=3n_{\rm Ga}+5n_{\rm As}+Z_{\rm Ga}d_{\rm Ga}+Z_{\rm As}d_{\rm As}
\end{equation}
electrons. Eliminating the atom numbers with (\ref{eq:directions}),
\begin{align}
N_e&=\frac34(b+d_{\rm Ga})+\frac54(b+d_{\rm As})
+Z_{\rm Ga}d_{\rm Ga}+Z_{\rm As}d_{\rm As}\nonumber\\
&=2b+\left(\frac34+Z_{\rm Ga}\right)d_{\rm Ga}
+\left(\frac54+Z_{\rm As}\right)d_{\rm As}.
\end{align}
There are $b+d_{\rm Ga}+d_{\rm As}$ bonds including those to passivants, and filling them takes twice as many electrons. Therefore
\begin{align}
S&=N_e-2(b+d_{\rm Ga}+d_{\rm As})\nonumber\\
&=\left(Z_{\rm Ga}-\frac54\right)d_{\rm Ga}
+\left(Z_{\rm As}-\frac34\right)d_{\rm As}.
\label{eq:surplus}
\end{align}
The bulk term $2b$ has cancelled, so the surplus does not depend on the slab thickness.

The charges from part (a) give $S=0$ for every termination. The converse depends on the slab. If both faces end in Ga, then $d_{\rm As}=0$ and $S=0$ forces $Z_{\rm Ga}=5/4$. If both end in As, it forces $Z_{\rm As}=3/4$. But if $d_{\rm Ga}=d_{\rm As}=d>0$, then
\begin{equation}
S=d\,(Z_{\rm Ga}+Z_{\rm As}-2),
\end{equation}
and $S=0$ fixes only the sum. The two separate values are thus required if one rule is to serve all terminations, or if each surface bond is to be balanced on its own. They are not required by the total electron number of every single slab.

\section*{Part (c): four slabs}

\textbf{Question.} The following numbers refer to one surface cell.

\begin{center}
\begin{tabular}{lccccc}
Slab & $n_{\rm Ga}$ & $n_{\rm As}$ & $b$ & $d_{\rm Ga}$ & $d_{\rm As}$\\
\hline
(001), Ga on both sides & 5 & 4 & 16 & 4 & 0\\
(001), As on both sides & 4 & 5 & 16 & 0 & 4\\
(110) & 5 & 5 & 18 & 2 & 2\\
(111) & 5 & 5 & 19 & 1 & 1
\end{tabular}
\end{center}

How many electrons must the passivants supply in each slab? What happens if ordinary hydrogen, $Z=1$, is used throughout?

\textbf{Answer.} The Ga-terminated (001) slab has $16+4=20$ bonds to fill, which takes 40 electrons. Its atoms bring $3\times5+5\times4=35$. The four passivants must supply 5, or $5/4$ each. The As-terminated slab also needs 40 electrons and has $3\times4+5\times5=37$. Its passivants must supply 3, or $3/4$ each.

The (110) slab has $18+4=22$ bonds, needs 44 electrons and has 40, so
\begin{equation}
2Z_{\rm Ga}+2Z_{\rm As}=4 .
\end{equation}
The (111) slab has $19+2=21$ bonds, needs 42 electrons and has 40, so $Z_{\rm Ga}+Z_{\rm As}=2$. These two conditions are the same.

With ordinary hydrogen, (\ref{eq:surplus}) gives
\begin{align}
\text{(001), Ga on both sides:}\quad S&=4\left(1-\frac54\right)=-1,\\
\text{(001), As on both sides:}\quad S&=4\left(1-\frac34\right)=+1 .
\end{align}
In the first slab one electron per cell is missing from the valence band, half an electron for each face. In the second, one electron per cell must enter the conduction band. In this band-filling picture both slabs are metallic, although the bulk is an insulator. The (110) and (111) slabs have $S=0$ with ordinary hydrogen.

The assumption of one filled level per bond was tested by diagonalizing a tight-binding model with four hybrids per atom. Its round parameters are not fitted to GaAs, so its gaps of about 6 eV say nothing about the gap of the real material. The spectra have 20, 20, 22 and 21 levels below the gap, in agreement with the bond counts. Without passivants, each (001) slab of this model has four levels per cell inside the gap, one for each dangling bond. That all four fit inside is owed to the wide model gap; with the much smaller gap of real GaAs, part of these bands overlaps the bulk bands. Pairing each dangling hybrid with a passivant orbital removes them, as the two-level formula of part (a) suggests.

\section*{Part (d): the polar (111) slab}

\textbf{Question.} The (111) slab has Ga dangling bonds on its top face and As dangling bonds on its bottom face, one per cell of area $A$. Its total count is satisfied whenever $Z_{\rm Ga}+Z_{\rm As}=2$. Show that the separate values nevertheless matter, and find how the potential difference across the slab changes when one bilayer of thickness $d_{\rm b}$ is added.

\textbf{Answer.} Take the bulk-like electron density as a sum of localized bond pairs that respect the tetrahedral symmetry, with no charge yet transferred between the faces. Group each As core with its four bond pairs and one quarter of each neighbouring Ga core. The group has charge
\begin{equation}
5e-4(2e)+4\left(\frac{3e}{4}\right)=0 .
\end{equation}
Let $\hat{\mathbf u}_i$ be the unit vectors from As to its four neighbours, $\ell$ the bond length, and $s$ the distance from As to the centre of a bond pair. The threefold symmetry about each bond puts this centre on the bond axis. The dipole moment of the group is
\begin{equation}
\mathbf p=\sum_{i=1}^{4}\left(\frac{3e}{4}\,\ell-2e\,s\right)\hat{\mathbf u}_i
=\left(\frac{3e}{4}\,\ell-2e\,s\right)\sum_{i=1}^{4}\hat{\mathbf u}_i=0,
\end{equation}
because the four tetrahedral directions add to zero. This holds for any $s$, that is, for any polarity of the bond. The interior therefore contributes neither net charge nor dipole.

A top Ga atom has three As neighbours, so three quarters of its core belong to their groups. One quarter remains, together with the passivant core and the pair in the surface bond:
\begin{equation}
Q_{\rm top}=\frac{3e}{4}+Z_{\rm Ga}e-2e=\left(Z_{\rm Ga}-\frac54\right)e .
\end{equation}
A bottom As atom has all four bond pairs but only three quarter-cores of Ga, and the passivant core takes the place of the fourth:
\begin{equation}
Q_{\rm bottom}=5e-8e+\frac{9e}{4}+Z_{\rm As}e
=\left(Z_{\rm As}-\frac34\right)e .
\end{equation}
With $Z_{\rm As}=2-Z_{\rm Ga}$ this equals $-Q_{\rm top}$. The slab is neutral, but its faces are charged unless $Z_{\rm Ga}=5/4$.

Let $z$ point from the bottom to the top and let $L$ be the separation of the two charged faces. Take the slab as isolated, so that the field in the vacuum vanishes. In a supercell repeated along $z$ this requires a dipole correction; without one, part of the field moves into the vacuum and the field inside is weaker. Averaged over the plane and over the atomic layers, the field between the faces is
\begin{equation}
E_z=\frac{Q_{\rm bottom}-Q_{\rm top}}{2\varepsilon_0A}
=-\frac{Q_{\rm top}}{\varepsilon_0A}.
\end{equation}
The potential difference is then
\begin{equation}
\phi_{\rm top}-\phi_{\rm bottom}=-E_zL=\frac{Q_{\rm top}L}{\varepsilon_0A}.
\end{equation}
Distortions of the bonds near each face can add a constant, which does not grow with thickness. Adding a bilayer changes $L$ by $d_{\rm b}$. If the medium responds linearly with relative permittivity $\varepsilon_r$ while the face charges stay fixed, the field is divided by $\varepsilon_r$, and
\begin{equation}
\Delta\phi=\frac{(Z_{\rm Ga}-5/4)\,e\,d_{\rm b}}{\varepsilon_0\varepsilon_rA}.
\label{eq:step}
\end{equation}
The requirement that the potential difference does not grow with thickness thus fixes $Z_{\rm Ga}=5/4$, and the total count then gives $Z_{\rm As}=3/4$.

On a (110) face, Ga and As dangling bonds occur side by side in equal numbers. With ordinary hydrogen their charges $-e/4$ and $+e/4$ cancel within the face, and no growing potential results. The individual bonds are still unbalanced.

\section*{Part (e): size of the effect and thick slabs}

\textbf{Question.} Evaluate (\ref{eq:step}) for ordinary hydrogen, using the rounded lattice constant $a=0.56$ nm, close to that of GaAs, and the round value $\varepsilon_r=10$. What happens as the slab becomes thick?

\textbf{Answer.} The (111) surface cell is a rhombus with sides $a/\sqrt2$ and an angle of $60^\circ$, and the bilayer spacing is $a/\sqrt3$:
\begin{equation}
A=\frac{a^2}{2}\,\frac{\sqrt3}{2}=0.1358\ {\rm nm^2},\qquad
d_{\rm b}=\frac{a}{\sqrt3}=0.3233\ {\rm nm}.
\end{equation}
Ordinary hydrogen leaves $Q_{\rm top}=-0.25e$. Without screening,
\begin{equation}
\Delta\phi=-0.25\,\frac{e}{\varepsilon_0}\,
\frac{0.3233\ {\rm nm}}{0.1358\ {\rm nm^2}}\approx-10.8\ {\rm V},
\end{equation}
and division by $\varepsilon_r=10$ gives about $-1.1$ V per bilayer. A macroscopic permittivity is a crude description of so thin a film. The field, about 3 V/nm or 30 MV/cm, is also far above the breakdown field of bulk GaAs, which is below 1 MV/cm, and linear response need not hold there. So this is an estimate of size.

The negative sign means that the potential is lower at the Ga face. The energy $-e\phi$ of an electron is therefore higher there. As bilayers are added, the valence-band top at the Ga face rises towards the conduction-band bottom at the As face. When they meet, electrons begin to pass from the Ga face to the As face. This transfer slows the growth found in part (d) and finally stops it. At about 1.1 eV per bilayer, a gap of between 1 and 2 eV is bridged within a few bilayers, somewhat later if confinement widens the gap of the thin film.

Let $x$ electrons per cell have been transferred. The charge left on the Ga face is $-(1/4-x)e$. If the energy drop stays near the gap $E_g$, with band filling and confinement neglected, then
\begin{equation}
\left(\frac14-x\right)\frac{e^2L}{\varepsilon_0\varepsilon_rA}\simeq E_g
\quad\Longrightarrow\quad
\frac14-x\simeq\frac{\varepsilon_0\varepsilon_rA\,E_g}{e^2L}.
\end{equation}
A quarter of a carrier per cell is a large density, so band filling can raise the drop well above $E_g$, and the formula gives only the order of magnitude of $1/4-x$. As long as the drop stays bounded, however, $x\to1/4$ as $L\to\infty$ and the field vanishes as $1/L$. The price is a quarter of a hole per cell at the Ga face and a quarter of an electron at the As face. For the ideal, unreconstructed cell a thicker slab does not cure the wrong passivation; it turns the field into two conducting faces. A real surface, or a larger cell allowed to relax, can remove the charge in other ways, for instance by reconstructing or by losing hydrogen.

\section*{Part (f): meaning and limits of the count}

\textbf{Question.} Do the shares $3/4$ and $5/4$ say where the electrons are? When does the passivation rule fail?

\textbf{Answer.} The shares record how many electrons each atom supplies, not where the density lies. The tight-binding model shows the difference. With hybrid energies of $+1$ eV on Ga and $-1$ eV on As, an inner Ga atom carries 3.06 electrons. With $\pm2$ eV the bonds are more polar and it carries 2.25. The value of $Z_{\rm Ga}$ at which the potential stops growing was found by comparing (111) slabs of six and seven bilayers, with Gauss's law applied to the computed density. It is 1.2500 in both cases, as the independence of $s$ in part (d) predicts. The model does not let the density respond to the field, so it tests the face charge before any transfer.

The rule rests on four bonds per atom, two electrons per bond, and a gap between bonding and antibonding states. It needs a new count if atoms of the same species bond to each other, if an atom does not have four bonds, or if a dangling bond is left open. Missing atoms alone do not change the passivant charges: the count (\ref{eq:directions}) still holds if every bond they leave open is passivated. An open bond need not make the surface metallic. On a bare (110) face, one Ga and one As dangling bond together hold
\begin{equation}
\frac34+\frac54=2
\end{equation}
electrons. If the As level lies lower and the two levels stay separated, both electrons occupy it and the Ga level is empty.

Nor does the count fix the energies of the passivant bonds. A pseudo-hydrogen of the right charge at an unsuitable distance may still leave a level in the gap. So may passivants that crowd each other: on an ideal (001) face or around a missing atom they can be only about 0.15 nm apart, and the tight-binding model used here omits their mutual coupling. The charges 1.25 and 0.75 ensure the right number of electrons at each surface bond; whether the gap is clean must be checked in the calculated spectrum. The numerical output lists the counts and potentials used above.

\section*{Computed results}
\begin{verbatim}
Model: bond coupling 4.0 eV, on-site coupling 0.5 eV
Model: hybrid energies Ga +1.0 eV, As -1.0 eV
Slab (001) Ga both sides per surface cell:
  atoms: Ga 5, As 4; Ga-As bonds 16
  dangling bonds: Ga 4, As 0
  levels below gap 20; gap 6.01 eV
  valence electrons of Ga and As 35
  electrons needed from passivants 5
  surplus with ordinary hydrogen -1 electrons
  levels in gap without passivants 4
Slab (001) As both sides per surface cell:
  atoms: Ga 4, As 5; Ga-As bonds 16
  dangling bonds: Ga 0, As 4
  levels below gap 20; gap 6.28 eV
  valence electrons of Ga and As 37
  electrons needed from passivants 3
  surplus with ordinary hydrogen +1 electrons
  levels in gap without passivants 4
Slab (110) per surface cell:
  atoms: Ga 5, As 5; Ga-As bonds 18
  dangling bonds: Ga 2, As 2
  levels below gap 22; gap 6.08 eV
  valence electrons of Ga and As 40
  electrons needed from passivants 4
  surplus with ordinary hydrogen +0 electrons
Slab (111) per surface cell:
  atoms: Ga 5, As 5; Ga-As bonds 19
  dangling bonds: Ga 1, As 1
  levels below gap 21; gap 6.03 eV
  valence electrons of Ga and As 40
  electrons needed from passivants 2
  surplus with ordinary hydrogen +0 electrons
Charges solved from all four slabs: Ga 1.2500 e, As 0.7500 e
Independent conditions: all slabs 2, (110)+(111) only 1
Sum Z_Ga + Z_As from (110) and (111): 2.00, 2.00
(111), hybrid energies +-1.0 eV:
  electrons on an inner Ga atom 3.059
  Z_Ga without potential growth 1.25000
(111), hybrid energies +-2.0 eV:
  electrons on an inner Ga atom 2.251
  Z_Ga without potential growth 1.25000
Lattice constant 0.56 nm, relative permittivity 10
(111) cell area 0.1358 nm^2, bilayer spacing 0.3233 nm
Ordinary H on (111): Ga-face charge -0.2500 e per cell
Potential step per bilayer, unscreened -10.77 V
Potential step per bilayer, screened -1.08 V
\end{verbatim}
